# Jacobi localization of orbitals in a polar Ge4Te4 cluster

## Two orbitals on a line

Let $L$ and $R$ be two real, orthonormal orbitals that are mirror images of each other, centred at $x=-c$ and $x=+c$, each with variance $w^2$. Suppose a calculation returns the delocalized pair

$$\phi_p=\frac{R+L}{\sqrt2},\qquad \phi_q=\frac{R-L}{\sqrt2}.$$

The mirror operation sends $\langle L|x|R\rangle$ to $-\langle R|x|L\rangle$, so this element vanishes. Both delocalized orbitals are therefore centred at $x=0$, while $\langle\phi_p|x|\phi_q\rangle=\tfrac12(c+c)=c$. In $\langle x^2\rangle_p+\langle x^2\rangle_q$ the cross terms $\pm\langle L|x^2|R\rangle$ cancel, which leaves $2(c^2+w^2)$. This is also the total variance, since both centres are at zero.

A rotation by $45^\circ$ gives $(\phi_p+\phi_q)/\sqrt2=R$ and $(\phi_q-\phi_p)/\sqrt2=-L$, with total variance $2w^2$. The spread has dropped by $2c^2$, yet the density is the same, because $\phi_p^2+\phi_q^2=L^2+R^2$. The off-diagonal position element $c$ has been turned into a difference of centres. The general scheme repeats this step for pairs of orbitals in three dimensions.

## What is minimized and what stays fixed

Take a finite closed-shell cluster at the mean-field level, with $n$ real, orthonormal, doubly occupied orbitals $\phi_i$. Their coefficients are the columns of $C$. Define

$$X^\alpha_{ij}=\langle\phi_i|r_\alpha|\phi_j\rangle,\quad \alpha=x,y,z,\qquad
\Omega=\sum_i\Big(\langle r^2\rangle_i-\sum_\alpha (X^\alpha_{ii})^2\Big).$$

Replace $C$ by $C'=CU$ with $UU^T=1$. Then $C'C'^T=CUU^TC^T=CC^T$. The density matrix $2CC^T$ is unchanged, and so are the density and the Hartree–Fock energy, which depend on the orbitals through this matrix. The argument needs equal occupations: with unequal $f_i$ the matrix is $CfC^T$, and $UfU^T\neq f$ in general. It also fails if an empty orbital is mixed in.

To see what a rotation can improve, add and subtract the off-diagonal elements:

$$\Omega=\underbrace{\sum_{\alpha,i}\Big(\langle r_\alpha^2\rangle_i-\sum_j (X^\alpha_{ij})^2\Big)}_{\Omega_I}+\sum_\alpha\sum_{i\ne j}(X^\alpha_{ij})^2 .$$

Both terms of $\Omega_I$ are traces over the occupied space, hence invariant. With the projector $P=\sum_j|\phi_j\rangle\langle\phi_j|$, the bracket equals $\langle\phi_i|r_\alpha(1-P)r_\alpha|\phi_i\rangle=\|(1-P)r_\alpha\phi_i\|^2\ge0$. So $\Omega_I$ is a lower bound on $\Omega$, and minimizing $\Omega$ means making three symmetric matrices as diagonal as possible with one common rotation.

## The optimal pair rotation

Rotate one pair:

$$\phi_p'=\cos\theta\,\phi_p+\sin\theta\,\phi_q,\qquad \phi_q'=-\sin\theta\,\phi_p+\cos\theta\,\phi_q .$$

Collect the three Cartesian components into vectors and write $\mathbf m=(\mathbf X_{pp}+\mathbf X_{qq})/2$, $\mathbf d=(\mathbf X_{pp}-\mathbf X_{qq})/2$, $\mathbf o=\mathbf X_{pq}$. Inserting the rotated orbitals gives

$$\mathbf X'_{pp}=\cos^2\!\theta\,\mathbf X_{pp}+\sin^2\!\theta\,\mathbf X_{qq}+2\sin\theta\cos\theta\,\mathbf o,$$
$$\mathbf X'_{qq}=\sin^2\!\theta\,\mathbf X_{pp}+\cos^2\!\theta\,\mathbf X_{qq}-2\sin\theta\cos\theta\,\mathbf o .$$

The half sum $\mathbf m$ is unchanged, and half the difference is

$$\mathbf d'=\mathbf d\cos2\theta+\mathbf o\sin2\theta .$$

Since $\sum_i\langle r^2\rangle_i$ is a trace, $\Omega$ changes through the squared centres of $p$ and $q$ alone. Their sum is $|\mathbf m+\mathbf d|^2+|\mathbf m-\mathbf d|^2=2|\mathbf m|^2+2|\mathbf d|^2$, so the change of $\Omega$ is $-2(|\mathbf d'|^2-|\mathbf d|^2)$. Expand the square, using $\cos^22\theta=(1+\cos4\theta)/2$, $\sin^22\theta=(1-\cos4\theta)/2$ and $2\sin2\theta\cos2\theta=\sin4\theta$:

$$|\mathbf d'|^2=\tfrac12(|\mathbf d|^2+|\mathbf o|^2)+a\cos4\theta+b\sin4\theta,$$
$$a=\tfrac12(|\mathbf d|^2-|\mathbf o|^2),\qquad b=\mathbf d\cdot\mathbf o .$$

At $\theta=0$ the same expression gives $|\mathbf d|^2=\tfrac12(|\mathbf d|^2+|\mathbf o|^2)+a$. Subtracting,

$$\Omega(\theta)-\Omega(0)=2a-2(a\cos4\theta+b\sin4\theta).$$

With $h=\sqrt{a^2+b^2}$ the last bracket is $h\cos(4\theta-\chi)$, where $\chi=\operatorname{atan2}(b,a)$. It is largest at $4\theta=\chi$:

$$\theta=\tfrac14\operatorname{atan2}(b,a),\qquad g=\Omega(0)-\Omega(\theta)=2(h-a)\ge0 .$$

The drop $g$ vanishes only if $b=0$ and $a\ge0$. The opening example has $\mathbf d=0$ and $|\mathbf o|=c$, so $a=-c^2/2$, $b=0$, $\theta=45^\circ$ and $g=2c^2$, as found directly. In the opposite limit of two well-separated orbitals, $\mathbf o\to0$, so $a>0$ and the pair is left alone.

## Pseudocode

```
X[k] = C^T r_k C                 for k = x, y, z
repeat
    for every pair p < q:
        d = (X_pp - X_qq)/2 ;  o = X_pq      (3-vectors)
        a = (d.d - o.o)/2   ;  b = d.o
        h = sqrt(a*a + b*b)
        if a > 0:  g = 2*b*b/(h + a)
        else:      g = 2*(h - a)
    choose the pair with the largest g
    if g < eps: stop
    theta = atan2(b, a)/4 ;  c = cos(theta) ;  s = sin(theta)
    columns of C and of each X[k]:
        (p, q) <- (c*p + s*q, -s*p + c*q)
    rows of each X[k]: the same combination
```

The form used for $a>0$ follows from $h-a=(h^2-a^2)/(h+a)=b^2/(h+a)$. It avoids subtracting two nearly equal numbers close to convergence.

## Termination, and what it proves

Each accepted rotation lowers $\Omega$ by at least $\varepsilon$ (`eps`), and $\Omega$ cannot fall below $\Omega_I$. In exact arithmetic the number of rotations is therefore at most $(\Omega_0-\Omega_I)/\varepsilon$, with $\Omega_0$ the starting spread. If the process runs on without a threshold, the drops have a finite sum, so the largest available $g$ tends to zero. This largest $g$ is a continuous function of $U$, and the orthogonal matrices form a compact set. Limit points therefore exist, and at each of them every pair has $g=0$.

Differentiating the pair formula at $\theta=0$ gives

$$\frac{\partial\Omega}{\partial\theta_{pq}}=-8b_{pq},\qquad \frac{\partial^2\Omega}{\partial\theta_{pq}^2}=32a_{pq}.$$

The $n(n-1)/2$ pair generators span all antisymmetric matrices, so $b_{pq}=0$ for all pairs means that the full gradient vanishes. The conditions $a_{pq}\ge0$ concern only the diagonal of the Hessian. A combination of several rotations could still lower $\Omega$, so the full Hessian has to be examined: at a local minimum it has no negative eigenvalue, and if the gradient vanishes and all eigenvalues are positive, the point is a local minimum. A global minimum is not established by either criterion.

The threshold on $g$ also fixes the accuracy of the gradient. From $h=a+g/2$ follows $b^2=h^2-a^2=ag+g^2/4$. For small $g$ and $a>0$ the gradient thus scales as $\sqrt g$: two more digits in the gradient require four more in $g$.

With a single position matrix the scheme does more. There $b=do=0$ together with $|d|\ge|o|$ forces $o=0$, so the matrix becomes diagonal and the one-dimensional spread reaches its lower bound. Three matrices can all be made diagonal only if they commute. The operators $x$ and $y$ commute, but $PxP$ and $PyP$ need not, and a remainder is then unavoidable.

## The telluride cluster

The example is a Ge4Te4 cube cut from a rocksalt-like lattice with spacing 3.00 Å. The Ge atoms are shifted by 0.15 Å along each cube axis, which makes six Ge–Te distances 2.858 Å and six 3.157 Å. The level is restricted Hartree–Fock with the LANL2DZ basis and effective core potentials: 40 valence electrons, $n=20$ orbitals and $N=64$ basis functions. This closed-shell solution is stable among restricted determinants but unstable towards a spin-unrestricted one (lowest triplet stability eigenvalue $-0.36$ eV), so it is not the lowest Hartree–Fock state. The localization results hold for this determinant; its dipole and gap are those of the closed-shell model.

The first pair chosen has $a=-1.2343$ Å² and $b=-0.4765$ Å². Hence $h=\sqrt{1.5235+0.2271}=1.3231$ Å², the angle is $-39.72^\circ$, and the drop is $2(1.3231+1.2343)=5.115$ Å².

From the canonical orbitals, $\Omega$ falls from 168.81 Å² to 53.63 Å² after 100 rotations and to 46.07 Å² after 300. With a threshold of $10^{-14}$ bohr² it converges to 46.06 Å² (0.4606 nm²) after 931. The intermediate values and the number of rotations belong to this run: they depend on the arbitrary orientation of degenerate canonical orbitals. For comparison, the bound with a threshold of 0.01 Å² would be $(168.81-43.46)/0.01\approx12\,500$ rotations; it guarantees termination but is no estimate of the work.

After every rotation $\Omega$ was recomputed from the orbitals. The drops agreed with $2(h-a)$ to $5.4\times10^{-14}$ Å². The smallest recomputed drop is $-1.6\times10^{-14}$ Å², formally a rise. It lies within this rounding level, so monotonic descent is confirmed down to rounding and no further.

The largest density change on a real-space grid is $1.6\times10^{-15}$ e/Å³. As a control, mixing the highest occupied with the lowest empty orbital by 0.1 rad gives an integrated absolute density change of 0.20 e. This integral counts displaced charge twice, where it leaves and where it arrives, so the charge actually moved is 0.10 e.

The invariant part is 43.46 Å², both from the matrices and from integrating $\|(1-P)r_\alpha\phi_i\|^2$ on the grid. The remaining off-diagonal part is 2.60 Å², or 5.6 % of the final spread. Six starts, one canonical and five random, and an independent localizer all end at 46.0625 Å². The lowest Hessian eigenvalue is 5.04 Å²/rad², so this is a local minimum. The agreement of the starts supports a global one without proving it.

## Reading the orbitals

The 20 orbitals fall into four classes. The last column is the Mulliken share of the second-largest contributing atom.

| Class | Number | Mean spread (Å²) | Second share |
|---|---|---|---|
| Ge lone pair | 4 | 1.98 | 0.00 |
| Te lone pair | 4 | 2.14 | 0.01 |
| short bond | 6 | 2.30 | 0.25–0.26 |
| long bond | 6 | 2.63 | 0.25 |

Bonds and lone pairs were separated at a share of 0.1, and no orbital lies near that value. Counting from Ge (0) to Te (1), the mean bond centre lies at 0.649 in short bonds and 0.669 in long ones. By this measure the bonds are polar towards Te, the longer ones slightly more so, although the Mulliken shares barely differ.

The centres also give the dipole,

$$\boldsymbol\mu=e\Big(\sum_A Z_A\mathbf R_A-2\sum_i\langle\mathbf r\rangle_i\Big),$$

with core charges $Z=4$ for Ge and 6 for Te. The sum over $i$ is a trace, so the total is invariant. Its division among orbitals depends on the localization chosen.

The unshifted cube has no dipole by symmetry. Each Ge atom moves $0.15\sqrt3=0.260$ Å along [111], so the ion cores contribute $4\times4\times0.2598=4.157$ e Å. The changes of the orbital centres add $-1.922$ (Ge lone pairs), $+0.092$ (Te lone pairs), $-0.824$ (short bonds) and $-0.710$ (long bonds). The total is 0.79 e Å, or 3.8 D.

Ge lone pairs moving rigidly with their atoms would give $-2\times4\times0.2598=-2.08$ e Å, so on average they follow to 92 %. The four are not equivalent: the lone pair on the threefold axis follows less than the other three. The effective charge per Ge is $0.7925/(4\times0.2598)=0.76$ e. It is an average over a finite shift, not the linear-response charge of a crystal.

## Cost

Forming the matrices costs of order $nN^2$ operations. One rotation changes two rows and columns of each $X^\alpha$ and two columns of $C$, which is of order $n+N$. Recomputing all gains costs of order $n^2$ per rotation. Only the $2n-3$ pairs that contain $p$ or $q$ change, so a stored table of gains can be updated with order $n$ work, apart from the search for its maximum.

A cyclic sweep that skips pairs with $g<\varepsilon$ avoids that search. Every rotation it performs still gains at least $\varepsilon$, so the same bound holds, and a full sweep without a rotation certifies that all gains are below $\varepsilon$.

## Stability and failure modes

**Wrong quadrant.** Replacing $\operatorname{atan2}(b,a)$ by $\arctan(b/a)$ shifts $4\theta$ by $\pi$ when $a<0$. The bracket then equals $-h$, and $\Omega$ changes by $2a+2h=2(h-|a|)\ge0$: the worst angle is chosen. For the first pair above this is a rise of $2(1.3231-1.2343)=0.18$ Å². At the canonical start of this run 74 of 190 pairs have $a<0$, and the largest such rise is 1.07 Å². The count is not a property of the cluster: some canonical orbitals are degenerate, and it changes with their arbitrary orientation. The six degenerate pairs themselves have $a=0$ up to rounding, so their sign is noise. In the opening example the plain arctangent returns zero and the pair stays delocalized.

**Origin.** Moving the origin adds a multiple of the unit matrix to each $X^\alpha$, so $\mathbf d$ and $\mathbf o$ do not change. With a distant origin, however, the recomputed $\Omega$ becomes a small difference of large numbers. The origin belongs inside the cluster.

**Lost orthonormality.** The invariance proof uses $UU^T=1$, and rounding accumulates in long runs. The remedy is to orthonormalize $C$ and rebuild $X^\alpha$ from it.

**Flat valleys.** Suppose the occupied space is unchanged by a rotation through any angle about an axis, as in a linear molecule, but the set of localized orbitals is not. Turning the whole set about that axis then leaves $\Omega$ unchanged. The Hessian then has a zero eigenvalue, and the orbitals are not unique although $\Omega$ is well defined.

## Relation to real GeTe

The two bond lengths are close to those of polar crystalline GeTe, roughly 2.8 and 3.2 Å. The distortion is imposed: at fixed spacing, the shifted cluster lies 0.51 eV above the unshifted cube. Dividing the dipole by a nominal 216 Å³ gives 5.9 µC/cm², well below the tens of µC/cm² expected for the bulk. The cluster has three neighbours per atom instead of six, and it sits in its own depolarizing field. The effect of the missing crystal was not computed. Real GeTe also contains Ge vacancies and free holes, which break the assumption of a closed shell.

At fixed geometry, adding one d shell per atom with exponent 0.25 bohr$^{-2}$ lowers the spread by 7.6 % and changes the dipole by 0.5 %. Both changes depend on the exponent: 0.12 bohr$^{-2}$ lowers the spread by 8.5 % and the dipole by 6 %, while 0.45 bohr$^{-2}$ lowers the spread by 3.7 % and raises the dipole by 4 %. The small dipole change at 0.25 therefore does not show basis-set convergence. The SBKJC basis and core potentials give a dipole of 0.83 e Å, 5 % higher, with the spread changed by 0.1 %. The PBE functional raises the spread by 4.8 % but lowers the dipole by 39 %, to 0.49 e Å, so the dipole is uncertain at that level. Shortening all lengths by 5 % lowers the spread by 5.2 %.

A non-relativistic estimate, probably on the low side, puts the spin–orbit splitting of the Te 5p level at 0.59 eV, against an orbital gap of 6.4 eV in Hartree–Fock and 1.35 eV in PBE. On the PBE scale it is not small, and including it would require complex spinors and unitary rotations. Thermal occupation is negligible here: at 400 K the PBE gap is $19.6\times2k_BT$, a factor $e^{-19.6}\approx3\times10^{-9}$. The remaining values are in the numerical output below.

## Calculated quantities

```
Lattice spacing, Ge shift per axis: 3.00, 0.15 A
Short and long Ge-Te distance: 2.858, 3.157 A
Electrons, occupied orbitals, basis: 40, 20, 64
Hartree-Fock energy: -46.030667 hartree
Energy, shifted minus cube: 0.513 eV
First pair (counted from 1): 11, 14
  a, b: -1.2343, -0.4765 A^2
  angle: -39.723 deg
  spread drop: 5.1148 A^2
Pairs with a < 0 at start: 74 of 190
Largest rise by plain arctan: 1.0744 A^2
Spread, canonical orbitals: 168.8086 A^2
Spread after 10 rotations: 128.3224 A^2
Spread after 30 rotations: 93.6675 A^2
Spread after 100 rotations: 53.6312 A^2
Spread after 300 rotations: 46.0694 A^2
Rotations to convergence: 931
Spread at end of this run: 46.062482 A^2
Smallest drop in the run: -1.6e-14 A^2
Largest error of predicted drop: 5.4e-14 A^2
Spread from 6 starts (A^2): 46.0625 46.0625 46.0625 46.0625 46.0625 46.0625
Lowest spread: 46.0625 A^2 = 0.460625 nm^2
Independent localizer: 46.0625 A^2
Invariant part: 43.4636 A^2
Invariant part on grid: 43.4635 A^2
Remaining off-diagonal part: 2.5989 A^2
Spread on grid: 46.0623 A^2
Largest gradient at end: 7.0e-07 A^2/rad
Lowest Hessian eigenvalue: 5.0361 A^2/rad^2
Largest density change: 1.6e-15 e/A^3
Energy change: 0.0e+00 eV
Control, HOMO-LUMO mixed 0.1 rad: 0.201 e moved
Class: count | spread A^2 | centre to main atom A | second share
  Ge lone pair: 4 | 1.985 | 0.327 | 0.000-0.000
  Te lone pair: 4 | 2.138 | 0.543 | 0.009-0.013
  short bond: 6 | 2.299 | 1.003 | 0.249-0.259
  long bond: 6 | 2.630 | 1.051 | 0.251-0.251
Centre position, short bond (Ge=0, Te=1): 0.649
Centre position, long bond (Ge=0, Te=1): 0.669
Same class counts in unshifted cube: True
Dipole along [111], ion cores: 4.1569 e A
  from Ge lone pair: -1.9218 e A
  from Te lone pair: 0.0917 e A
  from short bond: -0.8241 e A
  from long bond: -0.7102 e A
Total dipole: 0.7925 e A = 3.807 D
Effective charge per Ge: 0.763 e
Nominal volume: 216.0 A^3; dipole/volume: 5.88 uC/cm2
Model: spread A^2 | dipole e A | gap eV
  HF, as above: 46.062 | 0.7925 | 6.354
  HF, d functions added: 42.541 | 0.7968 | 6.680
  PBE functional: 48.272 | 0.4850 | 1.352
  HF, lengths x 0.95: 43.650 | 0.7931 | 6.307
Te 5p spin-orbit splitting: 0.593 eV
kT at 400 K: 0.0345 eV; PBE gap/(2kT): 19.6
```
